\section*{Amplitude Death of Two Coupled Spin-Torque Oscillators}

\section{A pair that stops}

Two magnetic discs, each driven by its own current, precess at $21.7^\circ$ about a normal field with small-angle frequencies 1 GHz apart. Each alone gains amplitude at $0.1\ \mathrm{ns}^{-1}$ near rest. When they exchange spin through a metal spacer at a rate of $0.63\ \mathrm{ns}^{-1}$, a noise-free integration of their macrospin equations leaves, after 50 ns, less than $10^{-12}$ of the precession power of one free-running disc. The currents have not been changed. In the amplitude equations derived below, with this spin exchange as the only coupling, an equation for the phases alone predicts a beat near 1 GHz between two oscillators at full power.

\section{The amplitude equations}

Let $\mathbf m_j$ be the unit magnetisation of disc $j=1,2$, and $k$ the other disc. Each disc has Gilbert damping $\alpha$, a spin-torque rate $\sigma_j$, and a damping $\alpha_s$ due to spin pumped into the spacer. If the spacer loses no spin, what one disc emits acts on the other:
\begin{align}
\dot{\mathbf m}_j={}&-\gamma\,\mathbf m_j\times\mathbf B_j+\sigma_j\,\mathbf m_j\times(\mathbf m_j\times\hat{\mathbf z})\nonumber\\
&+(\alpha+\alpha_s)\,\mathbf m_j\times\dot{\mathbf m}_j-\alpha_s\,[\mathbf m_k\times\dot{\mathbf m}_k]_{\perp j},
\end{align}
where $\perp j$ denotes the part normal to $\mathbf m_j$. The field is $\mathbf B_j=(B_{0j}-\mu_0M m_{jz})\hat{\mathbf z}$. Put $c_j=m_{jx}+im_{jy}$ and $\omega_j=\gamma(B_{0j}-\mu_0M)$. Near $\mathbf m_j=\hat{\mathbf z}$ the first term becomes $i\omega_jc_j$, the second $\sigma_jc_j$, and $\hat{\mathbf z}\times\dot{\mathbf m}_j$ becomes $i\dot c_j$. Hence
\begin{equation}
\dot c_j=(i\omega_j+\sigma_j)c_j+i(\alpha+\alpha_s)\dot c_j-i\alpha_s\dot c_k .
\label{lin}
\end{equation}
In the small damping terms use $\dot c_j\approx i\omega_jc_j$. The drives are set so that both gains equal $\mu=\sigma_j-\alpha\omega_j>0$. In the coupling, replace $\omega_j$ by the mean $\omega_0$. The pumping terms then give $K(c_k-c_j)$ with $K=\alpha_s\omega_0$.

At finite angle $1-m_z\approx|c|^2/2$, so the frequency rises by $N|c|^2$ with $N=\omega_M/2$, $\omega_M=\gamma\mu_0M$. Gilbert damping is $\alpha$ times the frequency and rises by $g|c|^2$ with $g=\alpha N$. (The factor $m_z$ that multiplies the net gain adds $\mu/2$ to $g$, 7\% in the example, and is dropped. The frequency in the pumping terms also rises, by 16\% at the free precession angle of the example, and the pumped spin has a steady part along $\hat{\mathbf z}$ that drives the partner at a rate of about $K|c_k|^2$. Here these cubic terms are as large as $g|c|^2$, but they partly cancel: with both discs at the free angle, the pumping loss averaged over their relative phase is $0.93K$. They are neglected and $K$ is kept constant, so at finite angle the equations below describe the discs only roughly.) With $c_j=a_je^{i\omega_0t}$ and $\delta=(\omega_1-\omega_2)/2>0$,
\begin{align}
\dot a_1&=(\mu+i\delta)a_1-(g-iN)|a_1|^2a_1+K(a_2-a_1),\nonumber\\
\dot a_2&=(\mu-i\delta)a_2-(g-iN)|a_2|^2a_2+K(a_1-a_2).
\label{sl}
\end{align}
These are two Stuart--Landau oscillators with detuning $\Delta=2\delta$. The result to be derived is that both die when
\begin{equation}
\boxed{\;K>\mu,\qquad \delta^2>\mu(2K-\mu)\;}
\label{region}
\end{equation}
or, equivalently, $\mu<K<(\mu^2+\delta^2)/(2\mu)$. This interval is not empty if $\delta>\mu$.

\section{First derivation: growth rates of rest}

For small amplitudes the cubic terms drop out and
\begin{equation}
\frac{d}{dt}\begin{pmatrix}a_1\\a_2\end{pmatrix}=
\begin{pmatrix}\mu-K+i\delta&K\\K&\mu-K-i\delta\end{pmatrix}
\begin{pmatrix}a_1\\a_2\end{pmatrix}.
\end{equation}
An eigenvalue $\lambda$ obeys $(\mu-K-\lambda)^2-(i\delta)^2-K^2=0$, so
\begin{equation}
\lambda_\pm=\mu-K\pm\sqrt{K^2-\delta^2}.
\label{lambda}
\end{equation}

If $\delta\ge K$, the root is imaginary or zero and both modes grow at $\mu-K$. Rest is stable for $K>\mu$. The second condition in (\ref{region}) then holds by itself, because $\delta^2\ge K^2>K^2-(K-\mu)^2=\mu(2K-\mu)$.

If $\delta<K$, stability needs $\sqrt{K^2-\delta^2}<K-\mu$. The right side must be positive, which gives $K>\mu$. Squaring gives $K^2-\delta^2<K^2-2K\mu+\mu^2$, which is the second condition.

The self-term $-Ka_j$ supplies the loss. Detuning prevents the partner from paying it back. When coupling is very strong, the discs move nearly together and the loss fades: for $K\gg\delta$, $\lambda_+\approx\mu-\delta^2/(2K)$, which becomes positive again. This is the upper edge in $K$.

\section{Second derivation: powers and relative phase}

The growth rates say nothing about large initial amplitudes, and here $N/g=1/\alpha$ is large, so amplitude strongly shifts frequency. Keep all terms of (\ref{sl}) and define
\begin{equation}
S_0=|a_1|^2+|a_2|^2,\quad S_3=|a_1|^2-|a_2|^2,\quad S_1+iS_2=2a_1a_2^* .
\end{equation}
Since $S_1^2+S_2^2=4|a_1|^2|a_2|^2=S_0^2-S_3^2$, we have $\sqrt{S_1^2+S_2^2}\le S_0$. Let $s=K-\mu$. From $d|a_j|^2/dt=2\,\mathrm{Re}(a_j^*\dot a_j)$,
\begin{equation}
\frac{d|a_j|^2}{dt}=-2s|a_j|^2-2g|a_j|^4+KS_1 .
\end{equation}
The coupling term is the same for both discs. It cancels in the difference and doubles in the sum. With $|a_1|^4-|a_2|^4=S_0S_3$ and $|a_1|^4+|a_2|^4=(S_0^2+S_3^2)/2$,
\begin{align}
\dot S_3&=-2(s+gS_0)S_3,\label{s3}\\
\dot S_0&=-2sS_0+2KS_1-g(S_0^2+S_3^2).
\end{align}
Differentiating $2a_1a_2^*$ and taking its imaginary part gives
\begin{equation}
\dot S_2=-(2s+gS_0)S_2+(2\delta+NS_3)S_1 .
\end{equation}
For $K>\mu$, equation (\ref{s3}) gives $|S_3(t)|\le|S_3(0)|e^{-2st}$. The powers become equal, and the shear $N$, which enters through $NS_3$, loses its effect.

\subsection{Every start dies inside the region}

Take $V=S_0-cS_2$ with $0<c<1$. It is positive away from rest because $V\ge(1-c)S_0$. Combining the equations,
\begin{equation}
\dot V=-(2s+gS_0)V+2(K-c\delta)S_1-gS_3^2-cNS_3S_1 .
\label{vdot}
\end{equation}
By the Cauchy--Schwarz inequality, $\sqrt{1-c^2}\,|S_1|+cS_2\le\sqrt{S_1^2+S_2^2}\le S_0$, so $|S_1|\le V/\sqrt{1-c^2}$. In the last term use instead $|S_1|\le S_0\le V/(1-c)$. Dropping the negative terms $-gS_0V$ and $-gS_3^2$,
\begin{equation}
\dot V\le\Big[-2s+2q+\frac{c|N||S_3|}{1-c}\Big]V,\qquad q=\frac{|K-c\delta|}{\sqrt{1-c^2}} .
\end{equation}
The time integral of $|S_3|$ is at most $|S_3(0)|/(2s)$. Therefore
\begin{equation}
V(t)\le V(0)\exp\!\Big[\frac{c|N||S_3(0)|}{2s(1-c)}\Big]e^{-2(s-q)t},
\end{equation}
and both oscillators die if some $c$ makes $q<s$. There are three cases.
\begin{itemize}
\item For $\delta>K$ take $c=K/\delta$. Then $q=0$, and $K>\mu$ suffices.
\item For $\delta=K$, $q=K\sqrt{(1-c)/(1+c)}$ can be made as small as needed by taking $c$ near 1. Again $K>\mu$ suffices.
\item For $\delta<K$ take $c=\delta/K$. Then $K-c\delta=(K^2-\delta^2)/K$ and $\sqrt{1-c^2}=\sqrt{K^2-\delta^2}/K$, so $q=\sqrt{K^2-\delta^2}$. The condition $q<K-\mu$ is the second part of (\ref{region}).
\end{itemize}
The shear can enlarge the prefactor, and so the bound on the transient, but it does not move the boundary.

\subsection{Outside the region the pair lives}

Start with equal powers, $a_j=re^{i\theta_j}$, and let $\varphi=\theta_1-\theta_2$. Dividing (\ref{sl}) by $a_j$ and separating real and imaginary parts,
\begin{align}
\dot r/r&=\mu-K+K\cos\varphi-gr^2,\label{r}\\
\dot\varphi&=2\delta-2K\sin\varphi .\label{phi}
\end{align}
Both discs have the same $\dot r/r$, so the powers stay equal.

For $\delta>K$ the phase runs. Over one turn,
\begin{equation}
\int\cos\varphi\,dt=\int_0^{2\pi}\frac{\cos\varphi\,d\varphi}{2(\delta-K\sin\varphi)}
=-\frac{1}{2K}\Big[\ln(\delta-K\sin\varphi)\Big]_0^{2\pi}=0 .
\end{equation}
The mean growth at small $r$ is $\mu-K$, so these states cannot decay to zero if $K<\mu$. For $\delta\le K$ the phase can lock at $\sin\varphi=\delta/K$ with $\cos\varphi=\sqrt{1-\delta^2/K^2}$. Equation (\ref{r}) then gives the locked power
\begin{equation}
gr^2=\mu-K+\sqrt{K^2-\delta^2}
\end{equation}
wherever the right side is positive. It falls continuously to zero at the upper edge in $K$. On the boundary itself the linear growth vanishes, and that case is not treated here.

\section{What the phase equation misses}

Phase reduction assumes weak coupling and freezes each power at its free value $\mu/g$. For an uncoupled oscillator $\dot\theta=\pm\delta+Nr^2$ and $\dot r/r=\mu-gr^2$, so the phase that advances uniformly, even off the limit cycle, is $\psi=\theta+(N/g)\ln r$. Coupling at equal radii adds $\mp K\sin\varphi$ to $\dot\theta_{1,2}$ and $K(\cos\varphi-1)$ to both $\dot r/r$. The second contribution cancels in $\dot\psi_1-\dot\psi_2$, which leaves (\ref{phi}).

The phase-only equation is thus the same one that governs the equal-power states of the full model at any $K$. What it lacks is equation (\ref{r}). It predicts locking for $\delta<K$ and drift for $\delta>K$, both at full power, while death occurs on both sides of that line. At weak coupling the powers stay close to $\mu/g$, so the phase equation describes the whole motion well. For $\mu=g=N=1$, $K=0.005$ and $\Delta=0.015$, numerical integration of (\ref{sl}) from equal powers, where (\ref{phi}) is exact, gives a beat period of 562.0, equal at this precision to $2\pi/\sqrt{\Delta^2-4K^2}$.

\section{What each derivation assumes}

The first derivation assumes small amplitudes. It needs no equality of $g$ or $N$, since neither appears. The region (\ref{region}) does rest on equal gains and a real common $K$, but the eigenvalues can be found just as easily without them. The second admits any amplitude but uses equal gains, equal $g$ and $N$, and a real common $K$. The real common $K$ makes the coupling cancel in $S_3$. Equal gains and equal $g$ then let $S_3$ decay, and equal $N$ removes the effect of shear once the powers are equal. The difference matters when the discs also act on each other through their dipolar fields.

A transverse dipolar field $-(J/\gamma)c_k$ adds $iJa_k$ to $\dot a_j$. In the first derivation the off-diagonal elements become $K+iJ$:
\begin{equation}
\lambda_\pm=\mu-K\pm\sqrt{(K+iJ)^2-\delta^2}.
\label{lambdaJ}
\end{equation}
Write the root as $x+iy$ with $x\ge0$. Then $x^2-y^2=K^2-J^2-\delta^2$ and $xy=KJ$. Eliminating $y$,
\begin{equation}
x^2-\frac{K^2J^2}{x^2}=K^2-J^2-\delta^2 .
\end{equation}
The left side increases with $x$, so stability, $x<s$, means $s^2-K^2J^2/s^2>K^2-J^2-\delta^2$. Rearranged, with $K^2-s^2=\mu(2K-\mu)$,
\begin{equation}
K>\mu,\qquad\delta^2>\mu(2K-\mu)\Big[1+\frac{J^2}{(K-\mu)^2}\Big].
\label{regionJ}
\end{equation}
Dipolar coupling shrinks the region. Alone it cannot kill the pair: for $K=0$ it moves power between the discs without loss, so $\dot S_0=2\mu S_0-g(S_0^2+S_3^2)\ge2S_0(\mu-gS_0)$, which is positive at small $S_0$.

The second derivation does not carry over, because $J$ adds a source to (\ref{s3}), and shear then matters. Equations (\ref{sl}) with the $J$ term were integrated for 120 ns with the example's rates and a detuning of 0.5 GHz, where rest is linearly stable. With $JN<0$, a start close to a locked state ($gS_0=0.178\ \mathrm{ns}^{-1}$) kept 89\% of the uncoupled power, while a start at $gS_0=10^{-4}\ \mathrm{ns}^{-1}$ died. Rest and a live state coexist there. With $JN>0$, the sign in the present device, the same large start died.

\section{The discs in numbers}

The parameters are rough values for permalloy-like discs on copper: radius $R=50$ nm, thickness $t=2$ nm, spacer 10 nm, $\mu_0M=0.8$ T, $\omega_0/2\pi=10$ GHz, $\alpha=\alpha_s=0.01$. Then $K=0.01\times62.8=0.628\ \mathrm{ns}^{-1}$ and $\omega_M=140.7\ \mathrm{ns}^{-1}$. With $\mu=0.1\ \mathrm{ns}^{-1}$, a free disc settles where $\sigma$ equals $\alpha$ times its frequency, so $1-m_z=\mu/(\alpha\omega_M)=0.071$, or $21.7^\circ$. This takes the demagnetising factor of an infinite film; the finite thickness-to-radius ratio weakens the shape anisotropy by 9\% and would raise the angle to $22.8^\circ$.

\textbf{Without dipolar coupling.} The death edge is $\delta=\sqrt{0.1\times1.157}=0.340\ \mathrm{ns}^{-1}$, a detuning of 0.108 GHz. For the amplitude equations (\ref{sl}), the phase equation predicts locking up to $K/\pi=0.200$ GHz. At 0.15 GHz, $\delta=0.471\ \mathrm{ns}^{-1}$, it predicts full-power locking at $\varphi=48.6^\circ$. Equation (\ref{lambda}) gives $0.1000-0.6283+0.4156=-0.1127\ \mathrm{ns}^{-1}$: the pair dies. These phase predictions rest on the common $K$ in (\ref{sl}). In the macrospin equations the pumping losses $\alpha_s\omega_j$ differ by $2\alpha_s\delta$. For $\alpha_s\ll\alpha$, the shear turns this into a frequency difference of about $(N/g)\,2\alpha_s\delta=2\delta\,\alpha_s/\alpha$, which opposes the detuning. Extrapolated to $\alpha_s=\alpha$, this first-order estimate is as large as the detuning itself. A phase equation for the discs themselves would have to keep this term. At 1 GHz, (\ref{region}) puts the upper edge at $K=49\ \mathrm{ns}^{-1}$. That would need $\alpha_s\approx0.8$, where the small-damping approximation fails, so the number shows only that the example lies far below the upper edge.

\textbf{With dipolar coupling.} A disc magnetised along its axis carries charges $\pm M$ on its faces. In the in-plane Fourier variable $k$, its axial field at height $z$ above its centre is $Mf(k)e^{-kz}\sinh(kt/2)$, with $f=2\pi RJ_1(kR)/k$. Averaging over a coaxial disc at centre distance $D=12$ nm gives the mean field divided by $M$,
\begin{equation}
G=\frac{4R}{t}\int_0^\infty\frac{J_1(x)^2}{x^2}\,e^{-xD/R}\sinh^2\!\Big(\frac{xt}{2R}\Big)dx .
\end{equation}
The dipolar tensor is traceless, so the transverse factor is $-G/2$ and $J=\omega_MG/2$. Quadrature gives $J=1.38\ \mathrm{ns}^{-1}$, larger than $K$. By (\ref{regionJ}) the edge moves to 0.303 GHz (0.28 GHz from the eigenvalues of (\ref{lin}) with the $J$ term), still below 1 GHz. There (\ref{lambdaJ}) gives a slowest decay of $0.272\ \mathrm{ns}^{-1}$, while the eigenvalues of (\ref{lin}) with the $J$ term give $0.296\ \mathrm{ns}^{-1}$, 9\% faster. The macrospin run decays at this second rate. In 50 ns it reduces the power by $e^{-2\times0.296\times50}\approx10^{-13}$, which accounts for the opening observation.

\textbf{Against a real device.} The gain is 16\% of $\alpha\omega_0$, a drive modestly above threshold. The mean applied field is 1.16 T, and a detuning of 1 GHz means a field difference of 36 mT between discs 12 nm apart, a gradient of $3\times10^6$ T/m that an external magnet cannot supply. In a device the detuning must come from the discs themselves, for instance from magnetisations that differ by 4.5\%. Then $N$, $g$ and $K$ differ between the discs and the second derivation no longer applies strictly. The linearised macrospin equations with the dipolar field still give death, at $0.31\ \mathrm{ns}^{-1}$. The condition $K>\mu$ alone requires $\alpha_s>\mu/\omega_0=0.0016$. With the dipolar field and a detuning of 1 GHz, the linearised macrospin equations require more, $\alpha_s>0.0024$, for death at this gain. A current $I$ of spin efficiency 0.5 supplies angular momentum at $0.5\,\hbar I/2e$; equating this to $\sigma MV/\gamma$, with $V$ the disc volume and mean $\sigma=0.73\ \mathrm{ns}^{-1}$, gives 0.25 mA, or $3.2\times10^6\ \mathrm{A/cm^2}$. Its edge field is 1 mT, against a net field $\omega_0/\gamma$ of 357 mT.

The model also assumes that the free layers exert no direct spin torque on each other. Let such a torque add $b(a_1-a_2)$ to $\dot a_1$ and $-b(a_2-a_1)$ to $\dot a_2$. The eigenvalues of the amplitude equations then allow death for $-0.85<b<0.30\ \mathrm{ns}^{-1}$; the small-damping approximation makes these limits uncertain by several hundredths of $1\ \mathrm{ns}^{-1}$. A current passing in series through both layers could make $b$ comparable with $\sigma$ and, for positive $b$, remove death. The model therefore takes the spacer as a common electrode, which avoids the series current. This does not exclude every mutual torque, because spin injected into the spacer by one disc's current can still reach the other. If it adds $b(a_j-a_k)$ to both $\dot a_j$, the linearised macrospin equations lose death once $b$ exceeds $0.50\ \mathrm{ns}^{-1}$, which is less than $\sigma$. The model neglects this torque, and a real device would have to keep it small.

The common electrode also has costs of its own. It must carry both currents, 0.5 mA in all, sideways out of 10 nm of copper. Even when spread over the whole rim of the discs, this is $1.6\times10^7\ \mathrm{A/cm^2}$, five times the density in the discs, so heating and electromigration could limit the device. An electrode wider than the discs also lets spin diffuse away, whereas the model assumes that the spacer loses none. For copper with a conductivity of $1$ to $4\times10^7$ S/m and a spin diffusion length of 150 to 400 nm, a diffusion estimate gives an extra loss of about 0.02 to $0.1\ \mathrm{ns}^{-1}$ for in-phase motion. This is comparable with $\mu$, so in such a device part of the damping would not depend on detuning.

At 300 K rest is not silent. The linear equations were driven by thermal noise matched to Gilbert damping and pumping, without noise from the current, and solved for the stationary covariance. The rms angle is about $5^\circ$ in disc 1, which has the higher frequency, and $4^\circ$ in disc 2, against $21.7^\circ$ when alive. The time-averaged frequency shifts, $N\langle|c_j|^2\rangle/2\pi$, are below 0.1 GHz; weighted by power, as in a spectrum, they are about twice as large. Death here means the loss of self-sustained precession. Non-uniform modes lie outside the macrospin model. With a rough exchange stiffness of 10 pJ/m, exchange raises the first one, of in-plane wavenumber $1.84/R$, by 1.2 GHz. With this exchange shift alone counted, its gain before pumping is still positive, $0.025\ \mathrm{ns}^{-1}$. The dipolar shift of the mode is left out and could change this small margin, so its fate in a real disc needs a spatially resolved calculation.
